\section*{Microtrenches from sidewall reflection: a trench narrower than the band}

\subsection*{Setup and conventions}

Model trench in SiO$_2$: depth $h=1000$~nm, taper $d=2^\circ$ from the vertical, flat floor of width $b=25$~nm. The walls are straight and lean outward, so the trench is wider at the top.

Coordinates: $x$ runs along the floor from the left foot, $z$ upward from the floor. For $0\le z\le h$ the walls are
\begin{equation}
x_{\mathrm L}(z)=-z\tan d,\qquad x_{\mathrm R}(z)=b+z\tan d .
\label{walls}
\end{equation}
The opening is $a=b+2h\tan d=94.8$~nm.

Premises:
\begin{itemize}
\item Ions arrive vertically and uniformly. $J$ is their number per time and per horizontal area.
\item A wall reflects an ion specularly with probability $R$ and otherwise removes it. The model takes the same assumed value $R=0.8$ at each wall impact.
\item Ions fly straight between impacts. An ion that reaches the floor is counted there once and stays.
\end{itemize}
Floor flux means number per time and per floor area. Wanted: the width of the strip next to each foot in which the flux exceeds that at the floor centre, and the flux in that strip.

\subsection*{Wrong attempt (its answer is false)}

A vertical ion meets the left wall at height $z$. The wall makes the angle $d$ with its path, so reflection turns the path by $2d$. The ion leaves at $2d$ from the vertical, heading right and down, and reaches $z=0$ at
\begin{equation}
x=z\,[\tan(2d)-\tan d\,].
\label{landing}
\end{equation}
Strike heights run from 0 to $h$. Hence the reflected ions land on the floor in the band
\begin{equation}
0\le x\le w,\qquad w=h\,[\tan(2d)-\tan d\,].
\label{faulty}
\end{equation}
A wall element of height $dz$ intercepts the horizontal width $\tan d\,dz$ of the beam and feeds the floor width $[\tan(2d)-\tan d\,]\,dz$. The added flux is
\begin{equation}
JR\,\frac{\tan d}{\tan(2d)-\tan d}=JR\cos(2d).
\label{first}
\end{equation}
The right wall feeds its own band at its own foot. The attempt concludes:
\begin{equation}
\mbox{WRONG:}\quad \mbox{width } w=35.0\ \mbox{nm},\qquad
\mbox{flux } J[1+R\cos(2d)]=1.80\,J ,
\label{wrong}
\end{equation}
with the bare flux $J$ at the floor centre.

\subsection*{Symptom}

The band is 35.0~nm wide and the floor is 25~nm wide. The far end of the band lies beyond the opposite foot, inside the solid.

The ion count shows the same fault. Per unit trench length, one wall reflects $JRh\tan d=JRw\cos(2d)$ ions per time. At the flux (\ref{first}) the floor takes up $JRb\cos(2d)$ of them. The fraction
\begin{equation}
1-\frac{b}{w}=28.6\,\%
\end{equation}
has been placed where there is no floor.

\subsection*{Faulty line}

The fault is (\ref{faulty}). Equation (\ref{landing}) gives the point where the path crosses the plane $z=0$. That point is on the floor if $x\le b$. Taking it as a landing point for all $z$ up to $h$ requires $w\le b$, which fails here.

The flux in (\ref{wrong}) inherits the fault. With $w>b$ the first-reflected ions of the right wall reach the left foot too, and the attempt leaves them out. Ions that cross to the opposite wall can reflect again and reach the floor from there; these are missing as well.

\subsection*{Mended derivation}

\textbf{Step 1: split the first flights.} Setting $x=b$ in (\ref{landing}) gives the dividing strike height
\begin{equation}
z_c=\frac{b}{\tan(2d)-\tan d}=714\ \mbox{nm}.
\end{equation}
Ions that strike the left wall below $z_c$ land on the floor and cover all of it, $0\le x\le b$, with the added flux $JR\cos(2d)$. The right wall does the same by mirror symmetry. Every floor point therefore receives
\begin{equation}
F_{\mathrm c}=J[1+2R\cos(2d)]
\label{centre}
\end{equation}
from direct and once-reflected ions.

\textbf{Step 2: find the second impact.} An ion that strikes the left wall at $z>z_c$ meets the right wall at a height $\zeta$ given by
\begin{equation}
-z\tan d+(z-\zeta)\tan(2d)=b+\zeta\tan d ,
\end{equation}
so that
\begin{equation}
\zeta=\frac{z[\tan(2d)-\tan d\,]-b}{\tan(2d)+\tan d}.
\label{zeta}
\end{equation}
The highest second impact belongs to $z=h$:
\begin{equation}
\zeta_m=\frac{w-b}{\tan(2d)+\tan d}=95.4\ \mbox{nm}.
\end{equation}

\textbf{Step 3: find the new direction.} The path leans $2d$ to one side of the vertical and the right wall leans $d$ to the other. The grazing angle is $3d$, and reflection turns the path by $6d$. The ion leaves at $6d-2d=4d$ from the vertical, now heading left and down. This needs $4d<90^\circ$, which holds here.

\textbf{Step 4: find the second landing.} Let $s$ be the distance from the right foot. An ion that leaves the right wall at height $\zeta$ lands at
\begin{equation}
s=\zeta\,[\tan(4d)-\tan d\,].
\label{s}
\end{equation}
The identities
\begin{equation}
\tan(2d)+\tan d=\frac{\sin(3d)}{\cos(2d)\cos d},\qquad
\tan(4d)-\tan d=\frac{\sin(3d)}{\cos(4d)\cos d}
\end{equation}
turn the largest value of $s$ into
\begin{equation}
s_m=(w-b)\,\frac{\cos(2d)}{\cos(4d)}=10.1\ \mbox{nm}.
\label{sm}
\end{equation}
This is less than $b/2$. All twice-reflected ions thus land on the floor without a third wall impact, and the strips at the two feet do not overlap.

\textbf{Step 5: find the twice-reflected flux.} The element $dz$ of the left wall intercepts the beam width $\tan d\,dz$, and the fraction $R^2$ of these ions survives two impacts. From (\ref{zeta}) and (\ref{s}),
\begin{equation}
\frac{ds}{dz}=\frac{[\tan(2d)-\tan d\,]\,[\tan(4d)-\tan d\,]}{\tan(2d)+\tan d}
=\frac{\tan d}{\cos(4d)} .
\end{equation}
The added flux is
\begin{equation}
JR^2\,\frac{\tan d}{ds/dz}=JR^2\cos(4d).
\end{equation}

\textbf{Step 6: add up.} By mirror symmetry there is one such strip at each foot. The answer is
\begin{equation}
\mbox{width } s_m=10.1\ \mbox{nm},\qquad
F_{\mathrm f}=J[1+2R\cos(2d)+R^2\cos(4d)]=3.23\,J ,
\label{right}
\end{equation}
and between the strips the flux is $F_{\mathrm c}=2.60\,J$.

\textbf{Check by ion count.} For $R=1$ no ion is lost at a wall, so the floor must collect everything that enters the opening. Per unit length and time it collects
\begin{equation}
Jb[1+2\cos(2d)]+2Js_m\cos(4d)=J[b+2w\cos(2d)]=J(b+2h\tan d)=Ja .
\end{equation}
The count closes.

\subsection*{Size of the error}

\begin{center}
\begin{tabular}{lcc}
 & wrong & mended\\ \hline
strip width at each foot (nm) & 35.0 & 10.1\\
flux in the strip, in units of $J$ & 1.80 & 3.23\\
flux at the floor centre, in units of $J$ & 1 & 2.60\\
ratio of strip to centre & 1.80 & 1.24
\end{tabular}
\end{center}

\begin{itemize}
\item The wrong width is too large by a factor of 3.47.
\item The wrong strip flux is too small by 44.3\,\% of the mended value. The missing part is $J[R\cos(2d)+R^2\cos(4d)]$: the first term comes from the opposite wall's first reflections, the second from double reflections.
\item The wrong ratio of strip to centre is too large. The attempt misses more flux at the centre than at the foot, and it gives the centre the smaller flux to begin with.
\end{itemize}
The widths follow from geometry alone. The fluxes also depend on the assumed $R$ and are results of the model.

\subsection*{Which formula for which floor}

Compare $b$ with $w$ before writing down a flux.
\begin{itemize}
\item $b\ge 2w$: the two bands are separate. Each has width $w$ and flux $J[1+R\cos(2d)]$. For the present depth and taper this requires a floor of at least 70.0~nm.
\item $w<b<2w$: all first flights still end on the floor, but the bands overlap in the middle. The overlap has width $2w-b$ and flux $J[1+2R\cos(2d)]$. The strips of width $b-w$ at the feet receive $J[1+R\cos(2d)]$, less than the middle.
\item $b_*\le b<w$: equation (\ref{right}) applies. The lower limit follows from $s_m=b/2$:
\begin{equation}
b_*=\frac{2w\cos(2d)}{2\cos(2d)+\cos(4d)}=23.4\ \mbox{nm}.
\end{equation}
\item $b<b_*$: the strips of twice-reflected ions overlap, and once $s_m>b$ some ions strike a wall a third time.
\end{itemize}

The same trench can pass from one case to the next as it deepens. Keep the opening $a$ and the taper $d$ fixed, so that $b=a-2h\tan d$. The condition $b\ge 2w$ becomes
\begin{equation}
h\le\frac{a}{2\tan(2d)}=678\ \mbox{nm},
\end{equation}
the depth at which an ion reflected at the top edge lands on the floor centre. The condition $b\ge w$ becomes
\begin{equation}
h\le\frac{a}{\tan d+\tan(2d)}=905\ \mbox{nm},
\end{equation}
the depth at which that ion lands on the opposite foot. The depth of 1000~nm lies beyond both limits, so the separate-band formula does not apply to it.